**Lead line on a test chip: Peltier heat, Thomson heat and absolute thermopower**

Dear colleague,

You want the absolute thermopower $S_{\rm Pb}$ of a lead line at 300 K. The line can be joined to either of two wiring metals, B and C. I treat a model of this chip, with made-up joint readings and an assumed Thomson coefficient for the line, so the numbers below belong to the model and not to lead itself.

Conventions: $I$ is the conventional current and runs from the wiring metal into the lead. $P$ is the heat absorbed at the joint, which is held at temperature $T$. A negative $P$ means heat released. The readings, at $I=$ 0.01 A, are

- joint B–Pb: $P_B=$ −9.0 µW
- joint C–Pb: $P_C=$ −2.0 µW

## A wrong attempt

**This section is wrong; its answer must not be used.**

The current carries heat $I\Pi_{\rm Pb}$ away from the joint into the lead. The joint must supply it, so

$$P=I\,\Pi_{\rm Pb}. \qquad\text{(wrong)}$$

With the Kelvin relation $\Pi=TS$, the reading at joint B gives

$$S_{\rm Pb}=\frac{P_B}{IT}=\text{−3.00 µV/K}. \qquad\text{(wrong)}$$

## The symptom

Apply the same recipe to joint C. It gives −0.667 µV/K for the same lead at the same temperature. A property of lead cannot depend on the metal joined to it.

## The faulty line

The fault is $P=I\Pi_{\rm Pb}$. It counts the heat leaving through the lead and omits the heat $I\Pi_B$ arriving through the wiring metal. Imagine a cut through a uniform lead line: the faulty line demands heat $I\Pi_{\rm Pb}$ there, although equal amounts enter and leave. The Kelvin relation is sound, but it was fed a difference as if it were a single coefficient.

## The mended derivation

**Premises.** The materials are isotropic, in local equilibrium, without magnetic field or magnetic order. The carrier density at each point is steady, so $\nabla\cdot\mathbf j=0$. Let $\varphi$ be the electrochemical potential of the electrons divided by their charge $-e$, and let $\mathbf E=-\nabla\varphi$. The heat flux $\mathbf q$ is the energy flux minus $\varphi\,\mathbf j$, and $c$ is the heat capacity per volume at fixed volume and carrier density.

**Energy and entropy.** Energy conservation reads

$$c\,\frac{\partial T}{\partial t}=-\nabla\cdot(\mathbf q+\varphi\,\mathbf j)=-\nabla\cdot\mathbf q+\mathbf j\cdot\mathbf E .$$

Dividing by $T$ gives the rate of change of the entropy density. Adding the divergence of the entropy flux $\mathbf q/T$ gives the entropy production

$$\frac{\mathbf j\cdot\mathbf E}{T}+\mathbf q\cdot\nabla\frac1T .$$

The forces conjugate to $\mathbf j$ and $\mathbf q$ are therefore $\mathbf E/T$ and $-\nabla T/T^2$.

**Kelvin relation.** In linear response,

$$\mathbf j=L_{11}\frac{\mathbf E}{T}-L_{12}\frac{\nabla T}{T^2},\qquad
\mathbf q=L_{21}\frac{\mathbf E}{T}-L_{22}\frac{\nabla T}{T^2}.$$

Define $S$ by $\mathbf E=S\nabla T$ at $\mathbf j=0$, and $\Pi$ by $\mathbf q=\Pi\,\mathbf j$ at $\nabla T=0$. Then $S=L_{12}/(L_{11}T)$ and $\Pi=L_{21}/L_{11}$. Onsager symmetry, $L_{12}=L_{21}$, gives

$$\Pi=TS .$$

Solving for $\mathbf E$ and $\mathbf q$ gives

$$\mathbf E=\rho\,\mathbf j+S\nabla T,\qquad \mathbf q=TS\,\mathbf j-\kappa\nabla T,$$

with $\rho=T/L_{11}$ and $\kappa=(L_{22}-L_{12}^2/L_{11})/T^2$.

**Heat equation.** Insert both into the energy balance. Since $\nabla\cdot\mathbf j=0$, the Peltier flux contributes $-S\,\mathbf j\cdot\nabla T-T\,\mathbf j\cdot\nabla S$. Its first part cancels against $\mathbf j\cdot S\nabla T$, leaving

$$c\,\frac{\partial T}{\partial t}=\nabla\cdot(\kappa\nabla T)+\rho j^2-T\,\mathbf j\cdot\nabla S .$$

The last term contains both of the heats you measure.

**At a joint**, $S$ changes from $S_B$ to $S_{\rm Pb}$ across a thin layer. Take the steady state and integrate over the layer. With $\rho$ and $j$ bounded and $T$ continuous, the Joule term vanishes with the thickness. The heat that must be conducted in is

$$P_B=IT\,(S_{\rm Pb}-S_B)=I\,(\Pi_{\rm Pb}-\Pi_B).$$

This replaces the faulty line. Adding the same function of temperature to the thermopower of every metal leaves all such differences unchanged, so joint heats alone cannot fix $S_{\rm Pb}$.

**Inside the uniform lead line**, $S$ varies through $T$ alone, and the last term becomes $-\tau\,\mathbf j\cdot\nabla T$ with

$$\tau=T\,\frac{dS}{dT}.$$

This heat involves one material. For a given temperature profile it changes sign with the current, while Joule heat does not, so half the difference between the two current directions isolates it. With the further premise $S\to0$ as $T\to0$,

$$S_{\rm Pb}(T)=\int_0^T\frac{\tau(T')}{T'}\,dT' .$$

## The size of the error

For the lead line I assume the model Thomson coefficient

$$\tau(T)=aT+g\,\frac{(T/T_0)^2}{\left[1+(T/T_0)^2\right]^2},$$

with assumed parameters $a=$ -5 × 10⁻⁹ V/K², $g=$ 0.60 µV/K and $T_0=$ 50 K. The integral is

$$S_{\rm Pb}(T)=aT+\frac g2\,\frac{T^2}{T_0^2+T^2},$$

which at 300 K gives

$$S_{\rm Pb}=\text{−1.21 µV/K}.$$

The mended joint formula turns each reading into the thermopower of the wiring metal, $S_B=S_{\rm Pb}-P_B/(IT)$, and likewise for C:

| Partner | Wrong $S_{\rm Pb}$ (µV/K) | Error, wrong minus right (µV/K) | Thermopower of partner (µV/K) |
|---|---:|---:|---:|
| B | −3.00 | −1.79 | 1.79 |
| C | −0.667 | 0.541 | −0.541 |

The error is minus the thermopower of the partner. With B it amounts to 1.48 times the magnitude of the right value, and the wrong answer is more than twice too large in magnitude. With C the wrong answer is too small in magnitude.

The two readings also predict a third. At a joint where the same current runs from C into B, at the same temperature, the absorbed heat is

$$IT(S_B-S_C)=P_C-P_B=\text{7.00 µW}.$$

The lead has dropped out of this prediction, so it tests the joint formula without using the Thomson data. For the absolute value of $S_{\rm Pb}$, use the integrated Thomson heat; then use the joints to find the thermopowers of B and C.

Yours,

M.